# Cox's rule for open-shell photoemission, with J levels and 4f⁷

When a photon removes one electron from an open shell $l^N$ in the term $\alpha SL$, the ion is left in the term $\alpha'S'L'$ with intensity

$$
I(\alpha SL\to\alpha'S'L')=\sigma_1\,N\,G^2,\qquad G=\langle l^N\alpha SL\{|l^{N-1}\alpha'S'L'\rangle . \tag{1}
$$

Here $G$ is the coefficient of fractional parentage and $\sigma_1$ is the cross section per electron of the shell. This is Cox's rule. If the atom starts in the level $J$ and the ion levels $J'$ are resolved, the term intensity is divided among them:

$$
I(J\to J')=\sigma_1 N G^2P(J'), \tag{2}
$$

$$
P(J')=(2S+1)(2L+1)(2J'+1)\sum_K(2K+1)
\begin{Bmatrix}S&L'&K\\ l&J&L\end{Bmatrix}^2
\begin{Bmatrix}s&S'&S\\ L'&K&J'\end{Bmatrix}^2, \tag{3}
$$

with $s=\tfrac12$. For $4f^7\,{}^8S_{7/2}$ the ion is left in $4f^6\,{}^7F_{J'}$, and (2) reduces to $I=\sigma_1(2J'+1)/7$ for $J'=0,\dots,6$.

These results hold for pure LS terms in atom and ion, with the same orbitals before and after ionisation. The signal is summed over emission angle and photoelectron spin, and the sublevels $M$ of the initial level are equally populated. The radial dipole amplitudes are taken to be the same for all the final levels compared and for both values of $j$ in the shell. The outgoing electron does not change the state of the ion.

Let $a_{m\sigma}$ remove a shell electron with orbital projection $m$ and spin $\sigma$, and let $c^\dagger_{k\sigma}$ create an electron in the continuum orbital $k$. The part of the dipole operator that ionises the shell is

$$
D=\sum_{km\sigma}d_{km}\,c^\dagger_{k\sigma}a_{m\sigma}.
$$

It conserves spin. The final state is $c^\dagger_{k\sigma}|f\rangle$, where $|f\rangle$ is a state of the ion. Neither $|i\rangle$ nor $|f\rangle$ contains a continuum electron, so $c_{k\sigma}c^\dagger_{k'\sigma'}$ acts as $\delta_{kk'}\delta_{\sigma\sigma'}$ and

$$
\langle f|c_{k\sigma}D|i\rangle=\sum_m d_{km}\langle f|a_{m\sigma}|i\rangle .
$$

The golden rule squares this amplitude. Let $P_f=\sum_{M'}|fM'\rangle\langle fM'|$ project on the ion level, and absorb the common prefactors and the continuum density of states into $d_{km}$. Summing over $k$, $\sigma$ and $M'$ and averaging over $M$ gives

$$
I=\sum_{mm'}W_{mm'}B_{mm'},\qquad W_{mm'}=\sum_k d_{km}^*d_{km'},
$$

$$
B_{mm'}=\frac1{2J+1}\sum_{M\sigma}\langle JM|a^\dagger_{m\sigma}P_fa_{m'\sigma}|JM\rangle .
$$

The matrix $W$ depends on the polarisation of the light and is not in general a multiple of the unit matrix. The matrix $B$ is. To see this, keep the spin indices for a moment and call the resulting matrix $X_{m\sigma,m'\sigma'}$. The sum over $M$ and the projector $P_f$ are both unchanged by a joint rotation of spin and orbit, so $X$ is unchanged when transformed by $u_{\rm orb}\otimes u_{\rm spin}$. In the trace over spin, the factor $u_{\rm spin}$ cancels against its inverse. What remains, $B$, is unchanged by every orbital rotation. The $2l+1$ orbitals form an irreducible set, so by Schur's lemma $B_{mm'}=\delta_{mm'}b/(2l+1)$ with $b=\sum_mB_{mm}$. Therefore

$$
I=\sigma_1R,\qquad \sigma_1=\frac{\operatorname{Tr}W}{2l+1},\qquad
R=\sum_{m\sigma}\lVert P_fa_{m\sigma}|JM\rangle\rVert^2 . \tag{4}
$$

No average over $M$ is needed in $R$, because $\sum_{m\sigma}a^\dagger_{m\sigma}P_fa_{m\sigma}$ is a scalar under joint rotations and has the same expectation value in every sublevel.

The average over $M$ does matter in the step from $W$ to $\sigma_1$. For $d^3\,{}^4F_{3/2}$ with light polarised along $z$, and squared radial amplitudes in the ratio 0.3 to 1.0 for the $p$ and $f$ channels, the signal of the ion level ${}^3F_2$ from a single sublevel is 1.061 times the averaged signal for $M=\pm\tfrac32$ and 0.939 times for $M=\pm\tfrac12$. The four ratios average to one. Among all the ion levels of this case the largest departure is 28% of the averaged signal. An aligned sample in polarised light therefore need not follow (2).

The quantity $R$ is now a property of the shell alone. The parentage coefficients are defined by writing the antisymmetric state with its last electron split off:

$$
\Psi_{\alpha SL}(1,\dots,N)=\sum_{\alpha'S'L'}G\,\bigl[\psi_{\alpha'S'L'}(1,\dots,N-1)\,\varphi_l(N)\bigr]_{SL},\qquad \sum_{\alpha'S'L'}G^2=1 . \tag{5}
$$

The removal operator acts on such a function as

$$
(a_{m\sigma}\Psi)(1,\dots,N-1)=\pm\sqrt N\int\varphi^*_{m\sigma}(N)\,\Psi(1,\dots,N)\,d N .
$$

The factor can be read from one normalised determinant. Expanding it in its last coordinate gives $N^{-1/2}\sum\pm\varphi(N)\times$ (normalised determinant of $N-1$ electrons). The integral thus yields $\pm N^{-1/2}$ times the smaller determinant, whereas $a_{m\sigma}$ must yield $\pm1$ times it. The sign is the same for all determinants and drops out of $R$. Electron $N$ is always in one of the orbitals $\varphi_{m\sigma}$, so the sum over $m\sigma$ is a sum over a complete set for it, and

$$
R=N\,\lVert P_f^{(1\dots N-1)}\Psi\rVert^2 . \tag{6}
$$

In words, $R$ is $N$ times the probability that the first $N-1$ electrons are found in the state $f$. If $f$ is a whole term, (5) gives this probability as $G^2$, which proves (1). Summed over all terms, the intensity is $N\sigma_1$: each electron contributes once.

A small case shows the rule at work without tables. The state of $d^3\,{}^4F$ with $M_S=\tfrac32$ and $M_L=3$ is the determinant $|2,1,0\rangle$, all spins up. Removing one electron leaves $|2,1\rangle$, $|2,0\rangle$ or $|1,0\rangle$. The triplets of $d^2$ are ${}^3F$ and ${}^3P$. The first two determinants have $M_L=3$ and 2, too large for ${}^3P$, so they belong to ${}^3F$. For the third, lower $|{}^3F,M_L=2\rangle=|2,0\rangle$ using $L_-|m\rangle=\sqrt{6-m(m-1)}\,|m-1\rangle$:

$$
L_-|2,0\rangle=2\,|1,0\rangle+\sqrt6\,|2,-1\rangle=\sqrt{10}\,|{}^3F,M_L=1\rangle .
$$

The weight of ${}^3F$ in $|1,0\rangle$ is therefore $4/10$, and that of ${}^3P$ is $6/10$. Hence $R({}^3F)=1+1+0.4=2.4$ and $R({}^3P)=0.6$. Dividing by $N=3$ gives $G^2=0.8$ and $0.2$.

For three electrons there is also a closed formula. On states already antisymmetric in electrons 1 and 2, the full antisymmetriser is $A=\tfrac13(1-P_{13}-P_{23})$, where $P_{ij}$ exchanges two electrons. Since $P_{13}=P_{12}P_{23}P_{12}$ and $P_{12}=-1$ on these states, both exchanges have the same matrix elements. If the term $SL$ occurs once in $l^3$, $A$ is the projector on that one state, and its diagonal element for a parent is $G^2=\tfrac13(1-2\langle P_{23}\rangle)$. Exchanging electrons 2 and 3 is a recoupling of three angular momenta. It gives $(-1)^{1+2S'}(2S'+1)$ times a 6j symbol for spin and $(-1)^{2l+2L'}(2L'+1)$ times one for orbit. As $S'$, $l$ and $L'$ are integers, the signs are $-1$ and $+1$, so

$$
G^2=\frac13\left[1+2(2S'+1)(2L'+1)
\begin{Bmatrix}s&s&S'\\ s&S&S'\end{Bmatrix}
\begin{Bmatrix}l&l&L'\\ l&L&L'\end{Bmatrix}\right]. \tag{7}
$$

The parent must exist: $S'+L'$ is even, $S'$ and $s$ can couple to $S$, and $L'$ and $l$ can couple to $L$. Otherwise $G=0$, whatever the bracket gives. Formula (7) returns 0.8 and 0.2 for $d^3\,{}^4F$. For $f^3\,{}^4I$ it returns 0.778 for the parent ${}^3H$ and 0.222 for ${}^3F$.

To resolve the levels, couple $S$ and $L$ to $J$ in (5). The part of $\Psi$ with the chosen parent is $G\,|(S's)S,(L'l)L;J\rangle$. By (6), $P(J')$ is the probability that $S'$ and $L'$ in this coupled state add up to $J'$. Two changes of coupling order make $J'$ visible, and both use the relation that defines the 6j symbol up to phase:

$$
\bigl|\langle(j_1j_2)j_{12},j_3;j|j_1,(j_2j_3)j_{23};j\rangle\bigr|^2=(2j_{12}+1)(2j_{23}+1)\begin{Bmatrix}j_1&j_2&j_{12}\\ j_3&j&j_{23}\end{Bmatrix}^2 .
$$

First, treat $S$ as one angular momentum and take $L'$ away from $l$, so that $S,(L'l)L$ becomes $(SL')K,l$. With $j_1=S$, $j_2=L'$ and $j_3=l$, the squared amplitude is

$$
u_K^2=(2K+1)(2L+1)\begin{Bmatrix}S&L'&K\\ l&J&L\end{Bmatrix}^2 .
$$

Second, inside $K$, take $S'$ away from $s$, so that $(sS')S,L'$ becomes $s,(S'L')J'$. With $j_1=s$, $j_2=S'$, $j_3=L'$ and total $K$,

$$
v_{KJ'}^2=(2S+1)(2J'+1)\begin{Bmatrix}s&S'&S\\ L'&K&J'\end{Bmatrix}^2 .
$$

Writing $sS'$ instead of $S's$ changes a sign and no square. The state is now $\sum_{KJ'}u_Kv_{KJ'}|[s,(S'L')J']K,l;J\rangle$. Its components with different $K$ are orthogonal, so for fixed $J'$ their squares add, $P(J')=\sum_Ku_K^2v_{KJ'}^2$. This is (3). Both recouplings are unitary, which means $\sum_{J'}v_{KJ'}^2=1$ and $\sum_Ku_K^2=1$. Hence $\sum_{J'}P(J')=1$, and resolving the levels leaves the term intensity of (1) unchanged.

Suppose next that the atoms occupy all levels $J$ of the term in proportion to $2J+1$. The average of (3) follows from the orthogonality of the 6j symbols,

$$
\sum_J(2J+1)\begin{Bmatrix}S&L'&K\\ l&J&L\end{Bmatrix}^2=\frac1{2L'+1},\qquad
\sum_K(2K+1)\begin{Bmatrix}s&S'&S\\ L'&K&J'\end{Bmatrix}^2=\frac1{2S'+1}.
$$

Dividing by the total weight $(2S+1)(2L+1)$ gives

$$
\overline{P(J')}=\frac{2J'+1}{(2S'+1)(2L'+1)} . \tag{8}
$$

The ion levels then appear with their statistical weights. A single initial level does so too if it is the whole term, that is, if $L=0$ or $S=0$. The opposite limit is $J=0$. The first 6j symbol then requires $K=l$, and the second requires $J'=l\pm\tfrac12$, so at most two levels of each ion term appear, however many it has.

Between these limits the departure from statistical sharing can be large. From $d^3\,{}^4F_{3/2}$, the levels ${}^3F_2$, ${}^3F_3$ and ${}^3F_4$ receive 1.646, 0.720 and 0.034 in units of $\sigma_1$, where statistical sharing would give 0.571, 0.800 and 1.029. From $f^3\,{}^4I_{9/2}$, the level ${}^3H_4$ takes 1.890 of the 2.333 units that go to ${}^3H$, or 81%, against a statistical 27%. Removal intensities computed directly from determinants agree with (2) for every level of both cases, as the numerical output shows.

The reason for this preference can be derived. Let $S$ and $L$ both be non-zero; otherwise the atom has a single level and (8) applies. Within a state of definite $S$, the vector $\mathbf S'$ has the same matrix elements as $c_S\mathbf S$, and likewise $\mathbf L'$ acts as $c_L\mathbf L$, with

$$
c_S=\frac{S(S+1)+S'(S'+1)-\frac34}{2S(S+1)},\qquad
c_L=\frac{L(L+1)+L'(L'+1)-l(l+1)}{2L(L+1)} .
$$

These follow from squaring $\mathbf s=\mathbf S-\mathbf S'$ and $\mathbf l=\mathbf L-\mathbf L'$. The ion therefore inherits, on average,

$$
\langle\mathbf S'\cdot\mathbf L'\rangle=c_Sc_L\langle\mathbf S\cdot\mathbf L\rangle . \tag{9}
$$

For $d^3\,{}^4F_{3/2}\to{}^3F$, $c_S=5/7.5=2/3$ and $c_L=18/24=3/4$, while $\langle\mathbf S\cdot\mathbf L\rangle=\tfrac12(3.75-3.75-12)=-6$. The mean must be $-3$. The three ion levels have $\mathbf S'\cdot\mathbf L'=-4$, $-1$ and $+3$, and the intensities above give

$$
\frac{1.646(-4)+0.720(-1)+0.034(3)}{2.4}=-3.0 .
$$

Here the spin and orbital momenta are opposed in the atom and, on average, still opposed in the ion, and this favours small $J'$. Whenever $c_Sc_L$ is positive, the mean of $\mathbf S'\cdot\mathbf L'$ keeps the sign that $\mathbf S\cdot\mathbf L$ has in the atom. From ${}^4F_{9/2}$, where $\langle\mathbf S\cdot\mathbf L\rangle=+4.5$, the mean in ${}^3F$ is $+2.25$, and large $J'$ is favoured instead. The sign is not always kept: $c_L$ is negative if $L(L+1)+L'(L'+1)<l(l+1)$. For $d^3\,{}^4P\to{}^3P$, for example, $c_S=\tfrac23$ and $c_L=(2+2-6)/4=-\tfrac12$, and the mean of $\mathbf S'\cdot\mathbf L'$ has the opposite sign to that of $\mathbf S\cdot\mathbf L$.

For the half-filled shell $4f^7\,{}^8S_{7/2}$ we have $l=3$, $L=0$ and $S=J=\tfrac72$. In the sublevel $M=\tfrac72$, each of the seven orbitals holds one electron with spin up. Removing one leaves six parallel spins, so $S'=3$. Since $L'$ and $l$ must couple to $L=0$, $L'=3$. The seven possible determinants of six parallel spins are just the seven $M_L$ states of one ${}^7F$ term, so this parent is unique and $G^2=1$. The term intensity is $7\sigma_1$.

A 6j symbol with a zero is elementary: the first one in (3) has the square $1/[(2l+1)(2S+1)]=1/56$ for every allowed $K$. The remaining sum over $K$ is the second orthogonality relation above, with the value $1/(2S'+1)=1/7$. Thus

$$
P(J')=8(2J'+1)\cdot\frac1{56}\cdot\frac17=\frac{2J'+1}{49},\qquad
\frac{I(J')}{\sigma_1}=7P(J')=\frac{2J'+1}7 . \tag{10}
$$

This agrees with (8), as it must, because ${}^8S$ has a single level.

The line positions come from the spin–orbit energy $\zeta\sum_i\mathbf l_i\cdot\mathbf s_i$ in the ion, taken to first order within ${}^7F$. Six parallel spins form a symmetric spin function, in which every $\mathbf s_i$ has the same matrix elements. They add up to $\mathbf S'$, so each acts as $\mathbf S'/6$. The energy operator becomes $\lambda\,\mathbf L'\cdot\mathbf S'$ with $\lambda=\zeta/6$, and

$$
E_{J'}=\frac\lambda2\bigl[J'(J'+1)-24\bigr]. \tag{11}
$$

A higher ion energy means a higher binding energy, so $J'=0$ is the line of lowest binding energy.

Take a model shell with $\zeta=0.16$ eV, which gives $\lambda=0.0267$ eV. The position above the $J'=0$ line is $\lambda J'(J'+1)/2$; for $J'=6$ it is $21\times0.0267=0.56$ eV.

| $J'$ | $I/\sigma_1$ | Share (%) | Position (eV) |
|---|---|---|---|
| 0 | 0.143 | 2.0 | 0.000 |
| 1 | 0.429 | 6.1 | 0.027 |
| 2 | 0.714 | 10.2 | 0.080 |
| 3 | 1.000 | 14.3 | 0.160 |
| 4 | 1.286 | 18.4 | 0.267 |
| 5 | 1.571 | 22.4 | 0.400 |
| 6 | 1.857 | 26.5 | 0.560 |

The line at threshold carries 2% of the intensity, and the strongest line lies at the far end of the multiplet. With statistical weights, the mean of (11) is the trace of $\lambda\mathbf L'\cdot\mathbf S'$ over the term divided by 49, which is zero. The intensity-weighted mean therefore lies at the unsplit term energy, $12\lambda=0.32$ eV above the first line. For the width, the trace of $L'_aL'_b$ vanishes unless $a=b$, and each of the three components contributes $L'(L'+1)/3$ times $S'(S'+1)/3$ to the mean square:

$$
\Delta E_{\rm rms}=\lambda\sqrt{\frac{L'(L'+1)S'(S'+1)}3}=\lambda\sqrt{48}=0.185\ \text{eV}.
$$

The shape of the unresolved band also follows from (10) and (11). Assign to each line the energy interval between $E_{J'-1/2}$ and $E_{J'+1/2}$, with (11) continued to half-integer arguments. Its length is

$$
\frac\lambda2\Bigl[(J'+\tfrac12)(J'+\tfrac32)-(J'-\tfrac12)(J'+\tfrac12)\Bigr]=\frac\lambda2(2J'+1).
$$

The intensity grows with $J'$ by the same factor, so every interval has the same intensity per unit energy, $2\sigma_1/(7\lambda)$, or 10.71 $\sigma_1$ per eV. The intervals join into a rectangle of width $49\lambda/2=0.65$ eV. With a Gaussian resolution of 0.20 eV full width at half maximum, the calculated profile is 10.63, 10.70, 10.71 and 10.63 per eV at 0.2, 0.3, 0.4 and 0.5 eV. All four lie within 1% of the rectangle's height. The profile falls to 5.58 per eV at the position of the first line, near the edge of the rectangle. At this resolution the seven lines merge into one flat-topped band.

The simple weights fail when LS terms mix. If the ion level is $\sum_pb_p|p,J'\rangle$, with $p$ running over terms $\alpha'S'L'$, each term reaches the same channel $[s,J']K,l;J$ with a signed amplitude $t_{pK}=u_Kv_{KJ'}$, and the amplitudes add before squaring:

$$
I=\sigma_1N\sum_K\Bigl|\sum_pb_p^*G_pt_{pK}\Bigr|^2 .
$$

The cross terms can strengthen one line and weaken another. In a real $4f^7$ ion, the spin–orbit interaction can also mix ${}^6P_{7/2}$ into the ground level, which opens further parents and changes (10). Orbital relaxation moves intensity into satellites outside the shell's own terms. A dipole amplitude that varies over the kinetic energies of the lines changes their ratios. The numbers above leave out all of these effects.

## Computed results

```
Intensities are in units of the one-electron cross section
d3 4F3/2: parent L', J', direct, 6j formula, (2J'+1) sharing
  L'=1 J'=0: 0.28000 0.28000 0.06667
  L'=1 J'=1: 0.28000 0.28000 0.20000
  L'=1 J'=2: 0.04000 0.04000 0.33333
  L'=3 J'=2: 1.64571 1.64571 0.57143
  L'=3 J'=3: 0.72000 0.72000 0.80000
  L'=3 J'=4: 0.03429 0.03429 1.02857
f3 4I9/2: parent L', J', direct, 6j formula, (2J'+1) sharing
  L'=3 J'=2: 0.56277 0.56277 0.15873
  L'=3 J'=3: 0.09848 0.09848 0.22222
  L'=3 J'=4: 0.00541 0.00541 0.28571
  L'=5 J'=4: 1.88981 1.88981 0.63636
  L'=5 J'=5: 0.42424 0.42424 0.77778
  L'=5 J'=6: 0.01928 0.01928 0.91919
G^2 for d3 4F, S'=1: L'=1: 0.20000, L'=3: 0.80000
G^2 for f3 4I, S'=1: L'=1: 0.00000, L'=3: 0.22222, L'=5: 0.77778
d3 z-polarised test: squared radial amplitudes (relative) p 0.3, f 1.0
3F2 signal / M-averaged signal, M=-3/2..3/2: 1.0607 0.9393 0.9393 1.0607
Mean of these four ratios: 1.000000
Largest single-M departure, all levels: 0.2833
f7 8S7/2 -> f6 7F: G^2 = 1.000000
Spin-orbit parameter zeta = 0.160 eV, lambda = 0.02667 eV
7F J': intensity, share (%), shift (eV), position above J'=0 (eV)
  J'=0: 0.14286 2.04 -0.3200 0.0000
  J'=1: 0.42857 6.12 -0.2933 0.0267
  J'=2: 0.71429 10.20 -0.2400 0.0800
  J'=3: 1.00000 14.29 -0.1600 0.1600
  J'=4: 1.28571 18.37 -0.0533 0.2667
  J'=5: 1.57143 22.45 +0.0800 0.4000
  J'=6: 1.85714 26.53 +0.2400 0.5600
Total f7 intensity = 7.000000
Mean position above J'=0 = 0.3200 eV
Rms width of the lines = 0.1848 eV
Gaussian resolution FWHM = 0.20 eV, sigma = 0.0849 eV
Flat-top estimate 2/(7 lambda) = 10.714 per eV
Broadened profile: energy above J'=0 (eV), intensity per eV
  0.0: 5.581
  0.1: 9.540
  0.2: 10.634
  0.3: 10.700
  0.4: 10.711
  0.5: 10.628
  0.6: 8.272
```
